# Why second-variation spin-orbit coupling underbinds p1/2 states near heavy nuclei: a program that tests the result

```python
"""
Result under test: spin-orbit coupling diagonalized in the lowest N
scalar-relativistic (SR) p waves, with eps equal to the computed level,
puts p1/2 ABOVE its Dirac level. The error is large because SR waves
vanish toward the nucleus, where the p1/2 wave stays large.

Hartree atomic units. Z: point nuclear charge, c: speed of light,
g(r): large radial component, kappa: 1 for p1/2, -2 for p3/2,
mass M = 1 + (eps - V)/(2 c^2), V = -Z/r, eps: energy used inside M.
A level is a solution of lambda(eps) = eps, lambda an eigenvalue at fixed eps.
All states live in a sphere of radius R with g(R) = 0; R is large enough
that the n = 2 and n = 3 levels agree with those of the free ion.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

c = 1.0 / constants.fine_structure
hartree_eV = constants.physical_constants["Hartree energy in eV"][0]
Z, R, L = 82.0, 0.8, 1
R_MIN, SHIFT = 1e-9, 3000.0

# B-splines in x = ln r; mesh logarithmic near the nucleus, linear far out
degree, segments = 6, 180
x_dense = np.linspace(np.log(R_MIN), np.log(R), 20001)
t_dense = x_dense + 60.0 * np.exp(x_dense)
breaks = np.interp(np.linspace(t_dense[0], t_dense[-1], segments + 1),
                   t_dense, x_dense)
knots = np.r_[[breaks[0]] * degree, breaks, [breaks[-1]] * degree]
splines = BSpline(knots, np.eye(segments + degree), degree)
nodes, node_weights = np.polynomial.legendre.leggauss(9)
half = 0.5 * np.diff(breaks)
middle = 0.5 * (breaks[1:] + breaks[:-1])
x = (middle[:, None] + half[:, None] * nodes).ravel()
r = np.exp(x)
dr = (half[:, None] * node_weights).ravel() * r
B = splines(x)[:, 1:-1]                    # zero at both ends
DB = splines.derivative()(x)[:, 1:-1]      # derivative with respect to ln r


def matrices(f, df, eps, kappa=None):
    """Energy and overlap matrices; kappa=None leaves out spin-orbit."""
    mass = 1 + (eps + Z / r) / (2 * c**2)
    local = L * (L + 1) / (2 * mass) - Z * r
    if kappa is not None:
        slope_V = Z / r**2
        local = local - (kappa + 1) * r * slope_V / (4 * mass**2 * c**2)
    h = df.T @ (df * (dr / (2 * mass))[:, None])
    h += f.T @ (f * (dr * local)[:, None])
    s = f.T @ (f * (dr * r**2)[:, None])
    return 0.5 * (h + h.T), 0.5 * (s + s.T)


def low_states(h, s):
    """Inverse, scaled eigenproblem: keeps low states accurate."""
    a = h + SHIFT * s
    d = 1 / np.sqrt(np.diag(a))
    mu, v = eigh(s * np.outer(d, d), a * np.outer(d, d))
    mu, v = mu[::-1], v[:, ::-1]
    mu = np.maximum(mu, 1e-300)
    return 1 / mu - SHIFT, d[:, None] * v / np.sqrt(mu)


@lru_cache(maxsize=64)
def sr_states(eps):
    return low_states(*matrices(B, DB, eps))


def self_consistent(eigenvalue, start):
    """Solve eigenvalue(eps) = eps by the secant method."""
    e0 = start
    f0 = eigenvalue(e0) - e0
    e1 = e0 + f0
    for _ in range(20):
        f1 = eigenvalue(e1) - e1
        if abs(f1) < 1e-7:      # above the rounding noise of eigenvalues
            return e1 + f1
        e0, e1, f0 = e1, e1 - f1 * (e1 - e0) / (f1 - f0), f1
    raise RuntimeError("level not converged")


def full_level(kappa, index=0, start=-900.0):
    return self_consistent(
        lambda e: low_states(*matrices(B, DB, e, kappa))[0][index], start)


def second_variation(kappa, count, index=0, start=-900.0, extra=None):
    """Level from the lowest `count` SR states, plus an optional function."""
    def eigenvalue(eps):
        coef = sr_states(float(eps))[1][:, :count]
        f, df = B @ coef, DB @ coef
        if extra is not None:
            # remove the part already in the SR set; the span is unchanged
            overlap = f.T @ (dr * r**2 * extra[0])
            new, dnew = extra[0] - f @ overlap, extra[1] - df @ overlap
            f = np.column_stack([f, new])
            df = np.column_stack([df, dnew])
        return low_states(*matrices(f, df, eps, kappa))[0][index]
    return self_consistent(eigenvalue, start)


def dirac_formula(n, kappa):
    gamma = np.sqrt(kappa**2 - (Z / c)**2)
    q = (Z / c) / (n - abs(kappa) + gamma)
    return c**2 * (1 / np.sqrt(1 + q**2) - 1)


# Levels in the full spline space against the closed Dirac formula
E_half, E_three = dirac_formula(2, 1), dirac_formula(2, -2)
E_3p = dirac_formula(3, 1)
num_half, num_three = full_level(1), full_level(-2)
num_3p = full_level(1, index=1, start=-400.0)
assert abs(num_half - E_half) < 1e-4
assert abs(num_three - E_three) < 1e-4
assert abs(num_3p - E_3p) < 1e-4
E_sr = self_consistent(lambda e: sr_states(float(e))[0][0], -900.0)

# SR level again, by direct integration of the differential equation
s_sr = np.sqrt(L * (L + 1) + 1 - (Z / c)**2) - 1
s_half = np.sqrt(1 - (Z / c)**2) - 1
s_three = np.sqrt(4 - (Z / c)**2) - 1


def mismatch(energy):
    def rhs(lx, y):
        rr = np.exp(lx)
        m = 1 + (energy + Z / rr) / (2 * c**2)
        return [2 * m * y[1] / rr,
                rr * (L * (L + 1) / (2 * m) - Z * rr - energy * rr**2) * y[0]]
    r0, join = 1e-8, np.log(0.05)
    m0 = 1 + (energy + Z / r0) / (2 * c**2)
    out = solve_ivp(rhs, (np.log(r0), join), [1.0, r0 * s_sr / (2 * m0)],
                    method="DOP853", rtol=1e-10, atol=1e-30).y[:, -1]
    inn = solve_ivp(rhs, (np.log(R), join), [0.0, -1.0],
                    method="DOP853", rtol=1e-10, atol=1e-12).y[:, -1]
    return (out[0] * inn[1] - out[1] * inn[0]) / (
        np.linalg.norm(out) * np.linalg.norm(inn))


E_sr_ode = brentq(mismatch, E_sr - 5, E_sr + 5, xtol=1e-8)
assert abs(E_sr_ode - E_sr) < 1e-4

# Fixed-eps eigenvalue falls when eps rises (needed for the upper bound)
lam_low = low_states(*matrices(B, DB, -1000.0, 1))[0][0]
lam_high = low_states(*matrices(B, DB, -900.0, 1))[0][0]
assert lam_high < lam_low

# Small-r powers measured on the numerical states
vec_sr = sr_states(float(E_sr))[1][:, 0]
vec_half = low_states(*matrices(B, DB, num_half, 1))[1][:, 0]
vec_three = low_states(*matrices(B, DB, num_three, -2))[1][:, 0]
vec_3p = low_states(*matrices(B, DB, num_3p, 1))[1][:, 1]


def amplitude(vec, radii):
    return np.abs(splines(np.log(np.asarray(radii)))[:, 1:-1] @ vec)


def measured_power(vec):
    a = amplitude(vec, [2e-6, 4e-6])
    return np.log(a[1] / a[0]) / np.log(2)


powers = [measured_power(v) for v in (vec_sr, vec_half, vec_three)]
for found, predicted in zip(powers, (s_sr, s_half, s_three)):
    assert abs(found - predicted) < 5e-3

# Second variation with growing numbers of SR states
counts = [1, 2, 4, 8, 16, 32, 64]
err_half = [second_variation(1, n) - E_half for n in counts]
err_three = [second_variation(-2, n) - E_three for n in counts]
assert min(err_half) > 0
assert all(b < a for a, b in zip(err_half, err_half[1:]))
assert err_three[0] > 0 and err_half[0] > 4 * err_three[0]

# Late error of 3p1/2 and 2p1/2 against squared amplitude near the nucleus
many = 64
err_3p = second_variation(1, many, index=1, start=-400.0) - E_3p
error_ratio = err_3p / err_half[counts.index(many)]
density_ratio = float((amplitude(vec_3p, [1e-5])
                       / amplitude(vec_half, [1e-5]))[0]**2)
assert abs(error_ratio / density_ratio - 1) < 0.2


# One added function: p1/2 power against SR power, same decay choices
def added_function(power, decay):
    base = r**power * np.exp(-decay * r)
    value = base * (1 - r / R)
    return value, (power - decay * r) * value - base * r / R


few = 16
decays = [Z / 2, Z, 2 * Z, 4 * Z]
with_half = [second_variation(1, few, extra=added_function(s_half, d)) - E_half
             for d in decays]
with_sr = [second_variation(1, few, extra=added_function(s_sr, d)) - E_half
           for d in decays]
assert min(with_half) > -1e-6
assert min(with_half) < min(with_sr) < err_half[counts.index(few)]

print(f"Z = {Z:.0f}, c = {c:.4f} a.u., Z/c = {Z/c:.5f}, R = {R} bohr")
print(f"radius Z/(2c^2) where M is about 2: {Z/(2*c**2):.5f} bohr")
print("power s in g ~ r^s: formula, measured")
for name, p, q in zip(("SR p", "p1/2", "p3/2"), (s_sr, s_half, s_three),
                      powers):
    print(f"  {name}: {p:.4f}, {q:.4f}")
print("|g| (bohr^-1.5), norm int r^2 g^2 dr = 1: r/bohr, SR 2p, 2p1/2, 2p3/2")
radii = [1e-5, 1e-4, 1e-3, 1e-2, 5e-2]
for row in zip(radii, *(amplitude(v, radii)
                        for v in (vec_sr, vec_half, vec_three))):
    print("  {:.0e}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print(f"SR 2p level: {E_sr:.4f} hartree; by integration {E_sr_ode:.4f}")
print(f"Dirac 2p1/2: formula {E_half:.4f}, splines {num_half:.4f} hartree")
print(f"Dirac 2p3/2: formula {E_three:.4f}, splines {num_three:.4f} hartree")
print(f"Dirac 3p1/2: formula {E_3p:.4f}, splines {num_3p:.4f} hartree")
print(f"lambda(-1000) = {lam_low:.4f}, lambda(-900) = {lam_high:.4f} hartree")
print("second variation minus Dirac (hartree): SR states, 2p1/2, 2p3/2")
for n, a, b in zip(counts, err_half, err_three):
    print(f"  {n:2d}  {a:.6f}  {b:.6f}")
print(f"one SR state: 2p1/2 level {E_half+err_half[0]:.4f} hartree")
print(f"one SR state: 2p3/2 level {E_three+err_three[0]:.4f} hartree")
print(f"one SR state: 2p1/2 error {err_half[0]*hartree_eV:.2f} eV")
print(f"one SR state: error ratio p1/2 to p3/2 {err_half[0]/err_three[0]:.2f}")
split = E_three - E_half
split_sv = split + err_three[0] - err_half[0]
print(f"2p splitting: Dirac {split:.4f}, one SR state {split_sv:.4f} hartree")
print(f"{many} SR states: 3p1/2 error {err_3p:.6f} hartree")
print(f"3p/2p ratio: errors {error_ratio:.4f}, g^2 at 1e-5 bohr "
      f"{density_ratio:.4f}")
print(f"{few} SR states + 1 function, 2p1/2 error (hartree):")
print("  decay (1/bohr), p1/2 power, SR power")
for d, a, b in zip(decays, with_half, with_sr):
    print(f"  {d:.0f}  {a:.6f}  {b:.6f}")
print(f"best: p1/2 power {min(with_half):.6f}, SR power {min(with_sr):.6f}")
print("tests ok")
```

Printed output:

```
Z = 82, c = 137.0360 a.u., Z/c = 0.59838, R = 0.8 bohr
radius Z/(2c^2) where M is about 2: 0.00218 bohr
power s in g ~ r^s: formula, measured
  SR p: 0.6254, 0.6255
  p1/2: -0.1988, -0.1981
  p3/2: 0.9084, 0.9083
|g| (bohr^-1.5), norm int r^2 g^2 dr = 1: r/bohr, SR 2p, 2p1/2, 2p3/2
  1e-05  1.6013  243.6938  0.2730
  1e-04  6.7758  157.6202  2.2023
  1e-03  29.1033  120.4464  17.1885
  1e-02  110.6517  156.8238  96.2434
  5e-02  80.8772  80.5150  80.5494
SR 2p level: -885.6729 hartree; by integration -885.6729
Dirac 2p1/2: formula -957.6812, splines -957.6812 hartree
Dirac 2p3/2: formula -860.2016, splines -860.2016 hartree
Dirac 3p1/2: formula -414.3289, splines -414.3289 hartree
lambda(-1000) = -956.5739, lambda(-900) = -959.1905 hartree
second variation minus Dirac (hartree): SR states, 2p1/2, 2p3/2
   1  16.415400  2.388541
   2  14.914001  1.962809
   4  14.203305  1.783046
   8  13.065202  1.520188
  16  10.469699  1.007915
  32  7.041151  0.485228
  64  3.865290  0.154559
one SR state: 2p1/2 level -941.2658 hartree
one SR state: 2p3/2 level -857.8130 hartree
one SR state: 2p1/2 error 446.69 eV
one SR state: error ratio p1/2 to p3/2 6.87
2p splitting: Dirac 97.4796, one SR state 83.4528 hartree
64 SR states: 3p1/2 error 1.349849 hartree
3p/2p ratio: errors 0.3492, g^2 at 1e-5 bohr 0.3481
16 SR states + 1 function, 2p1/2 error (hartree):
  decay (1/bohr), p1/2 power, SR power
  41  0.342214  2.413990
  82  0.888112  2.487383
  164  3.444403  1.776680
  328  6.976794  4.652281
best: p1/2 power 0.342214, SR power 1.776680
tests ok
```
